# Converting the Lennard-Jones thermal-conductivity unit to W/(m K) for argon: a program that tests the result

```python
# Result under test: the Lennard-Jones unit of thermal conductivity is
#   unit = kB / (sigma * tau),  tau = sigma * sqrt(m / eps),
# about 0.0188 W/(m K) for sigma = 3.405 angstrom, eps/kB = 119.8 K, argon mass.
# sigma: length parameter, eps: well depth, m: atomic mass, kB: Boltzmann constant.
# Independent road: the same trajectory is integrated in reduced and in SI units,
# and its heat flux and Green-Kubo integral are compared.
# Arrays of positions r and velocities v have shape (3, N).
import numpy as np
from scipy import constants as sc

N = 108
CUT = 2.5                      # potential cutoff in units of sigma
SHIFT = CUT**-12 - CUT**-6     # makes the pair energy vanish at the cutoff


def pair_terms(r, box, eps, sig):
    """Separations, squared distances, (sigma/r)^6, cutoff mask, force/r."""
    d = r[:, :, None] - r[:, None, :]
    d -= box * np.rint(d / box)
    r2 = np.einsum('kij,kij->ij', d, d)
    r2.flat[::N + 1] = np.inf              # no self-interaction
    s2 = sig * sig / r2
    s6 = s2 * s2 * s2
    inside = s2 > 1 / CUT**2
    f_over_r = inside * (24 * eps * (2 * s6 * s6 - s6) / r2)
    return d, r2, s6, inside, f_over_r


def forces(terms):
    return np.einsum('kij,ij->ki', terms[0], terms[4])


def atom_energies(v, terms, m, eps):
    s6, inside = terms[2], terms[3]
    pair = inside * (4 * eps * (s6 * s6 - s6 - SHIFT))
    return 0.5 * m * np.sum(v * v, axis=0) + 0.5 * pair.sum(axis=1)


def volume_times_flux(v, terms, energies):
    d, f_over_r = terms[0], terms[4]
    power = f_over_r * np.einsum('kij,ki->ij', d, v)
    return v @ energies + 0.5 * np.einsum('kij,ij->k', d, power)


def run(r, v, dt, steps, every, box, m, eps, sig):
    """Velocity-Verlet run; returns final state and sampled quantities."""
    r, v = r.copy(), v.copy()
    f = forces(pair_terms(r, box, eps, sig))
    flux, kinetic, total, force2, frames = [], [], [], [], []
    for step in range(1, steps + 1):
        v += 0.5 * dt / m * f
        r += dt * v
        terms = pair_terms(r, box, eps, sig)
        f = forces(terms)
        v += 0.5 * dt / m * f
        if step % every == 0:
            e = atom_energies(v, terms, m, eps)
            flux.append(volume_times_flux(v, terms, e))
            kinetic.append(0.5 * m * np.sum(v * v))
            total.append(e.sum())
            force2.append(np.sum(f * f) / N)
            if len(flux) % 20 == 0:
                frames.append(r.copy())
    return r, v, dict(flux=np.array(flux), kinetic=np.mean(kinetic),
                      total=np.array(total), force2=np.mean(force2),
                      frames=frames)


def temperature(kinetic, kb):
    return 2 * kinetic / (3 * (N - 1) * kb)    # total momentum is zero


def green_kubo(vflux, dt_sample, lags, volume, kb, temp):
    """One conductivity estimate per Cartesian component."""
    n = len(vflux)
    corr = np.array([np.mean(vflux[:n - k] * vflux[k:], axis=0)
                     for k in range(lags + 1)])
    integral = dt_sample * (corr.sum(axis=0) - 0.5 * (corr[0] + corr[-1]))
    return integral / (volume * kb * temp**2)


# ---------- units from the derived formulas ----------
kB, hbar = sc.k, sc.hbar
sigma = 3.405 * sc.angstrom
eps_K = 119.8
eps = eps_K * kB
mass_u = 39.948
mass = mass_u * sc.atomic_mass


def conductivity_unit(sig, en, m):
    return kB / (sig * sig * np.sqrt(m / en))


tau = sigma * np.sqrt(mass / eps)
flux_unit = eps / (sigma**2 * tau)
gradient_unit = eps / kB / sigma
unit = conductivity_unit(sigma, eps, mass)
assert abs(unit - 0.0188) < 0.00005
assert abs(flux_unit / gradient_unit / unit - 1) < 1e-12

# ---------- liquid in reduced units ----------
density, target_T, dt, every = 0.8, 1.0, 0.005, 4
box = (N / density)**(1 / 3)
cells = np.array([[i, j, k] for i in range(3) for j in range(3)
                  for k in range(3)], float)
basis = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
r = ((cells[:, None, :] + basis).reshape(-1, 3) * box / 3).T.copy()
rng = np.random.default_rng(7)
v = rng.normal(size=(3, N)) * np.sqrt(2 * target_T)
v -= v.mean(axis=1, keepdims=True)
for _ in range(12):                            # melt and set the temperature
    r, v, info = run(r, v, dt, 200, every, box, 1.0, 1.0, 1.0)
    v *= np.sqrt(target_T / temperature(info['kinetic'], 1.0))
    v -= v.mean(axis=1, keepdims=True)

steps = 20000
r_start = r.copy()
r, v, prod = run(r, v, dt, steps, every, box, 1.0, 1.0, 1.0)
T_red = temperature(prod['kinetic'], 1.0)
msd = np.mean(np.sum((r - r_start)**2, axis=0))
drift = abs(prod['total'][-1] - prod['total'][0]) / N
assert msd > 1.0                               # atoms diffuse: a liquid
assert drift < 0.02

lags = 50
blocks = np.split(prod['flux'], 5)


def block_estimates(n_lags):
    return np.concatenate([green_kubo(b, dt * every, n_lags, box**3, 1.0, T_red)
                           for b in blocks])


estimates = block_estimates(lags)
lam_red = estimates.mean()
lam_err = estimates.std(ddof=1) / np.sqrt(len(estimates))
lam_half = block_estimates(lags // 2).mean()
assert lam_red > 3 * lam_err

# ---------- flux formula against the time derivative of sum r_i e_i ----------
open_box = 1e3                                 # so large that no image acts
r_open = r % box
terms = pair_terms(r_open, open_box, 1.0, 1.0)
acc = forces(terms)
formula = volume_times_flux(v, terms, atom_energies(v, terms, 1.0, 1.0))


def energy_moment(t):
    rt = r_open + t * v + 0.5 * t * t * acc
    vt = v + t * acc
    return rt @ atom_energies(vt, pair_terms(rt, open_box, 1.0, 1.0), 1.0, 1.0)


h = 1e-6
numeric = (energy_moment(h) - energy_moment(-h)) / (2 * h)
flux_error = np.linalg.norm(numeric - formula) / np.linalg.norm(formula)
assert flux_error < 1e-4

# ---------- one trajectory in reduced and in SI units ----------
short_steps, short_lags = 400, 20
_, _, red = run(r, v, dt, short_steps, every, box, 1.0, 1.0, 1.0)
start_K = temperature(0.5 * np.sum(v * v), 1.0) * eps_K
v_si = v * np.sqrt(3 * (N - 1) * kB * start_K / (mass * np.sum(v * v)))
box_si = box * sigma
_, _, si = run(r * sigma, v_si, dt * tau, short_steps, every,
               box_si, mass, eps, sigma)
rms_red = np.sqrt(np.mean(red['flux']**2)) / box**3
rms_si = np.sqrt(np.mean(si['flux']**2)) / box_si**3
flux_ratio = rms_si / rms_red
gk_red = green_kubo(red['flux'], dt * every, short_lags, box**3, 1.0,
                    temperature(red['kinetic'], 1.0)).mean()
gk_si = green_kubo(si['flux'], dt * tau * every, short_lags, box_si**3, kB,
                   temperature(si['kinetic'], kB)).mean()
gk_ratio = gk_si / gk_red
assert abs(flux_ratio / flux_unit - 1) < 1e-6
assert abs(gk_ratio / unit - 1) < 1e-6

# ---------- size of neglected effects in the liquid ----------
laplacians, pair_energy, triplet_energy = [], [], []
alpha = 1.6                                    # rough, cubic angstrom
nu = 0.75 * (alpha / 3.405**3) * 4.0           # (3/4) alpha C6, reduced
for index, frame in enumerate(prod['frames']):
    _, r2, s6, inside, _ = pair_terms(frame, box, 1.0, 1.0)
    laplacians.append(np.sum(inside * (528 * s6 * s6 - 120 * s6) / r2) / N)
    pair_energy.append(np.sum(inside * 2 * (s6 * s6 - s6)) / N)
    if index % 50 == 0:
        close = r2 < (box / 3)**2              # triangles cannot wrap the box
        q = np.where(close, r2, 1.0)
        w = np.where(close, r2**-1.5, 0.0)
        a, b, c = q[:, :, None], q[:, None, :], q[None, :, :]
        cosines = (a + b - c) * (a + c - b) * (b + c - a) / (8 * a * b * c)
        weight = w[:, :, None] * w[:, None, :] * w[None, :, :]
        triplet_energy.append(nu * np.sum(weight * (1 + 3 * cosines)) / 6 / N)
laplacian = np.mean(laplacians)
curvature_from_force = prod['force2'] / T_red
assert abs(curvature_from_force / laplacian - 1) < 0.05
quantum = (hbar**2 / (mass * sigma**2 * eps)) * laplacian / (36 * T_red**2)
three_body = np.mean(triplet_energy) / abs(np.mean(pair_energy))

# ---------- output ----------
print(f"sigma = {sigma / sc.angstrom:.3f} angstrom")
print(f"eps/kB = {eps_K:.1f} K")
print(f"argon mass = {mass_u:.3f} u = {mass:.5e} kg")
print(f"Boltzmann constant = {kB:.6e} J/K")
print(f"eps = {eps:.5e} J")
print(f"velocity unit sqrt(eps/m) = {np.sqrt(eps / mass):.2f} m/s")
print(f"time unit tau = {tau * 1e12:.4f} ps")
print(f"kB/sigma^2 = {kB / sigma**2:.5e} J/(K m^2)")
print(f"heat-flux unit = {flux_unit:.5e} W/m^2")
print(f"temperature-gradient unit = {gradient_unit:.5e} K/m")
print(f"thermal-conductivity unit = {unit:.6f} W/(m K)")
for name, args in (("sigma", (1.01 * sigma, eps, mass)),
                   ("eps", (sigma, 1.01 * eps, mass)),
                   ("mass", (sigma, eps, 1.01 * mass))):
    change = 100 * (conductivity_unit(*args) / unit - 1)
    print(f"change of unit for +1 % in {name} = {change:+.2f} %")
print(f"flux formula, relative error against derivative = {flux_error:.1e}")
print(f"short run: SI/reduced heat flux = {flux_ratio:.5e} W/m^2")
print(f"short run: reduced Green-Kubo integral = {gk_red:.4f}")
print(f"short run: SI Green-Kubo integral = {gk_si:.6f} W/(m K)")
print(f"short run: SI/reduced Green-Kubo = {gk_ratio:.6f} W/(m K)")
print(f"short run: duration = {short_steps * dt:.1f} tau")
print(f"short run: integration limit = {short_lags * every * dt:.2f} tau")
print(f"liquid: number of atoms = {N}")
print(f"liquid: reduced density = {density:.2f}")
print(f"liquid: mass density = {density * mass / sigma**3:.0f} kg/m^3")
print(f"liquid: box edge = {box:.3f} sigma = {box_si * 1e9:.3f} nm")
print(f"liquid: mean reduced temperature = {T_red:.3f}")
print(f"liquid: mean temperature = {T_red * eps_K:.1f} K")
print(f"liquid: time step = {dt:.3f} tau = {dt * tau * 1e15:.2f} fs")
print(f"liquid: run length = {steps * dt:.0f} tau = {steps*dt*tau*1e12:.0f} ps")
print(f"liquid: mean squared displacement = {msd:.1f} sigma^2")
print(f"liquid: energy change over run = {drift:.1e} eps per atom")
print(f"liquid: integration limit = {lags * every * dt:.2f} tau")
print(f"liquid: reduced conductivity = {lam_red:.2f}")
print(f"liquid: its standard error = {lam_err:.2f}")
print(f"liquid: reduced conductivity, half limit = {lam_half:.2f}")
print(f"liquid: conductivity = {lam_red * unit:.3f} W/(m K)")
print(f"liquid: its standard error = {lam_err * unit:.3f} W/(m K)")
print(f"mean Laplacian of energy = {laplacian:.1f} eps/sigma^2")
print(f"same from mean squared force = {curvature_from_force:.1f} eps/sigma^2")
print(f"quantum correction to kinetic energy = {100 * quantum:.2f} %")
print(f"rough polarizability volume = {alpha:.1f} angstrom^3")
print(f"close-triplet energy / pair energy, rough = {100*three_body:.0f} %")
print("verified")
```

Output:

```
sigma = 3.405 angstrom
eps/kB = 119.8 K
argon mass = 39.948 u = 6.63352e-26 kg
Boltzmann constant = 1.380649e-23 J/K
eps = 1.65402e-21 J
velocity unit sqrt(eps/m) = 157.91 m/s
time unit tau = 2.1563 ps
kB/sigma^2 = 1.19083e-04 J/(K m^2)
heat-flux unit = 6.61587e+09 W/m^2
temperature-gradient unit = 3.51836e+11 K/m
thermal-conductivity unit = 0.018804 W/(m K)
change of unit for +1 % in sigma = -1.97 %
change of unit for +1 % in eps = +0.50 %
change of unit for +1 % in mass = -0.50 %
flux formula, relative error against derivative = 3.7e-09
short run: SI/reduced heat flux = 6.61587e+09 W/m^2
short run: reduced Green-Kubo integral = 4.1635
short run: SI Green-Kubo integral = 0.078289 W/(m K)
short run: SI/reduced Green-Kubo = 0.018804 W/(m K)
short run: duration = 2.0 tau
short run: integration limit = 0.40 tau
liquid: number of atoms = 108
liquid: reduced density = 0.80
liquid: mass density = 1344 kg/m^3
liquid: box edge = 5.130 sigma = 1.747 nm
liquid: mean reduced temperature = 1.000
liquid: mean temperature = 119.8 K
liquid: time step = 0.005 tau = 10.78 fs
liquid: run length = 100 tau = 216 ps
liquid: mean squared displacement = 34.1 sigma^2
liquid: energy change over run = 1.9e-04 eps per atom
liquid: integration limit = 1.00 tau
liquid: reduced conductivity = 5.51
liquid: its standard error = 0.44
liquid: reduced conductivity, half limit = 5.59
liquid: conductivity = 0.104 W/(m K)
liquid: its standard error = 0.008 W/(m K)
mean Laplacian of energy = 834.5 eps/sigma^2
same from mean squared force = 830.7 eps/sigma^2
quantum correction to kinetic energy = 2.03 %
rough polarizability volume = 1.6 angstrom^3
close-triplet energy / pair energy, rough = 7 %
verified
```
